# The bcc Wigner crystal and a lower limit on the Lieb-Oxford constant: test program

```python
"""Result under test: a bcc lattice of point electrons in a uniform background
has energy e = -0.8959/rs hartree per electron, and this implies
C_LO >= -e/n^(1/3) = 1.444 for the optimal Lieb-Oxford constant in
  W = <sum_{i<j} 1/r_ij> - D(n) >= -C_LO * integral n^(4/3).
n: density, rs: radius of a sphere holding one electron, D: Hartree energy.
The passage from lattice energy to W uses a crystal with random translation
inside a fixed region whose remaining space is filled by independent electrons.
It is tested on finite simple cubic crystals of M^3 electrons with n = 1.
Hartree atomic units throughout.
"""
import itertools
import math
import numpy as np
from scipy.special import erfc
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
SHAPES = {
    "sc": np.eye(3),
    "bcc": 0.5 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]], float),
    "fcc": 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float),
}
INTEGERS = np.array([m for m in itertools.product(range(-6, 7), repeat=3)
                     if m != (0, 0, 0)], float)


def primitive(name, volume=1.0):
    shape = SHAPES[name]
    return shape * (volume / abs(np.linalg.det(shape))) ** (1 / 3)


def ewald(vectors, eta_scale=1.0):
    """Energy per electron and its ingredients; one electron per cell."""
    volume = abs(np.linalg.det(vectors))
    eta = eta_scale * math.sqrt(math.pi) / volume ** (1 / 3)
    r = np.linalg.norm(INTEGERS @ vectors, axis=1)
    g = np.linalg.norm(INTEGERS @ (2 * np.pi * np.linalg.inv(vectors).T), axis=1)
    real = erfc(eta * r) / r
    recip = 4 * np.pi / volume * np.exp(-g**2 / (4 * eta**2)) / g**2
    self_term = -2 * eta / math.sqrt(math.pi)
    background = -math.pi / (volume * eta**2)
    energy = 0.5 * (real.sum() + recip.sum() + self_term + background)
    return energy, r, real, g, recip, self_term, background


def shells(distance, terms, count):
    keys = np.round(distance, 8)
    return [(d, int(np.sum(keys == d)), terms[keys == d].sum())
            for d in np.unique(keys)[:count]]


def gauss_on(edges, order):
    x, w = np.polynomial.legendre.leggauss(order)
    edges = np.asarray(edges, float)
    half = 0.5 * np.diff(edges)
    mid = 0.5 * (edges[1:] + edges[:-1])
    return (mid[:, None] + half[:, None] * x).ravel(), (half[:, None] * w).ravel()


def bcc_neutral_cell_sum(cutoff):
    """Direct sum over neutral truncated octahedra at n = 1, no Ewald splitting."""
    a = 2 ** (1 / 3)
    p, q, r, s, c = [a * np.array(v) for v in (
        (0.5, 0.25, 0), (0.5, 0.125, 0.125), (0.25, 0.25, 0.25),
        (0.375, 0.375, 0), (0.5, 0, 0))]
    x, w = gauss_on([0, 1], 8)
    points, weights = [], []
    # one of the 48 symmetry-equivalent wedges, cut into three tetrahedra
    for A, B, C in ((c, p, q), (p, s, r), (p, r, q)):
        det = abs(np.linalg.det(np.array([A, B, C])))
        for (t, wt), (u, wu), (v, wv) in itertools.product(zip(x, w), repeat=3):
            points.append(t * (A + u * (B - A) + u * v * (C - B)))
            weights.append(48 * wt * wu * wv * t * t * u * det)
    points, weights = np.array(points), np.array(weights)
    radius = np.linalg.norm(points, axis=1)
    k = np.arange(-int(cutoff) - 1, int(cutoff) + 2)
    corners = np.array(np.meshgrid(k, k, k)).reshape(3, -1).T.astype(float)
    sites = np.vstack([corners, corners + 0.5])
    d = np.linalg.norm(sites, axis=1)
    keep = (d > 0.1) & (d < cutoff)
    sites, d = a * sites[keep], a * d[keep]
    smeared = sum(wt * np.sum(1 / np.sqrt(np.sum((sites - pt)**2, axis=1)))
                  for pt, wt in zip(points, weights))
    second_moment = weights @ radius**2
    mean_potential = 2 * np.pi / 3 * second_moment
    site_potential = np.sum(1 / d) - smeared - weights @ (1 / radius)
    return (0.5 * (site_potential - mean_potential), weights.sum(),
            second_moment, mean_potential)


def finite_crystal(M):
    """Energies of a finite simple cubic crystal, bare and inside a fluid layer."""
    edges = np.concatenate([[0.0], 2.0 ** np.arange(-20, -1),
                            np.arange(1, 2 * M + 3) / 2])
    s, w = gauss_on(edges, 16)
    step = 0.1
    t = np.exp(np.arange(-36, 12, step))
    gaussian = np.exp(-(t[:, None] * s)**2)

    def coulomb(h):
        # 1/r as an integral over Gaussians; h is the 1D correlation function
        return (2 / math.sqrt(math.pi) * step
                * np.sum(t * (2 * gaussian @ (w * h))**3))

    def boxes(*lengths):
        total = np.zeros_like(s)
        for signs in itertools.product((1, -1), repeat=len(lengths)):
            shift = sum(sg * L / 2 for sg, L in zip(signs, lengths))
            total += np.prod(signs) * np.maximum(shift - s, 0)**(len(lengths) - 1)
        return coulomb(total / math.factorial(len(lengths) - 1))

    k = np.arange(M)
    count = (M - k) * np.where(k > 0, 2.0, 1.0)
    dist = np.sqrt(k[:, None, None]**2 + k[None, :, None]**2 + k[None, None, :]**2)
    dist[0, 0, 0] = np.inf
    points = 0.5 * np.einsum("i,j,k,ijk->", count, count, count, 1 / dist,
                             optimize=True)
    site_box = coulomb(np.maximum(M - np.floor(s + 0.5), 0))
    # inner: M-cube; outer: (M+1)-cube; blur: M-cube averaged over translations
    inner = boxes(M, M)
    outer = boxes(M + 1, M + 1)
    inner_outer = boxes(M, M + 1)
    outer_blur = boxes(M + 1, M, 1)
    inner_blur = boxes(M, M, 1)
    blur_blur = boxes(M, 1, M, 1)
    jellium = points - site_box + 0.5 * inner
    bare = points - 0.5 * inner
    n_fluid = (M + 1)**3 - M**3
    crystal_fluid = inner_outer - site_box
    fluid_fluid = 0.5 * (1 - 1 / n_fluid) * (outer - 2 * outer_blur + inner)
    hartree = 0.5 * (outer + inner + blur_blur
                     + 2 * inner_outer - 2 * outer_blur - 2 * inner_blur)
    embedded = points + crystal_fluid + fluid_fluid - hartree
    x, wx = gauss_on([0, (M - 1) / 2, M / 2, (M + 1) / 2], 16)
    box = (x < M / 2).astype(float)
    trap = np.clip((M + 1) / 2 - x, 0, 1)
    cube = lambda f: f[:, None, None] * f[None, :, None] * f[None, None, :]
    density = 1 + cube(box) - cube(trap)
    weight = 8 * cube(wx)
    assert density.min() >= -1e-12
    assert abs(np.sum(weight * density) / (M + 1)**3 - 1) < 1e-10
    power = np.sum(weight * np.maximum(density, 0)**(4 / 3))
    return jellium, bare, embedded, -embedded / power


# Lattice energies at n = 1, where -e is directly the limit on C_LO
rs_unit = (3 / (4 * math.pi)) ** (1 / 3)
energy = {name: ewald(primitive(name))[0] for name in SHAPES}
e_bcc, r, real, g, recip, self_term, background = ewald(primitive("bcc"))
for name in SHAPES:
    for scale in (0.8, 1.25):
        assert abs(ewald(primitive(name), scale)[0] - energy[name]) < 1e-10
madelung = e_bcc * rs_unit
limit = -e_bcc
rs_test = 20.0
volume_test = 4 * math.pi / 3 * rs_test**3
e_test = ewald(primitive("bcc", volume_test), 1.1)[0]
assert abs(e_test * rs_test - madelung) < 1e-10
assert abs(-e_test * volume_test ** (1 / 3) - limit) < 1e-10
assert abs(madelung + 0.8959) < 5e-5 and abs(limit - 1.444) < 5e-4

direct, cell_volume, second_moment, shift_bcc = bcc_neutral_cell_sum(10.0)
assert abs(cell_volume - 1) < 1e-10
assert abs(second_moment - 19 / 128 * 2 ** (2 / 3)) < 1e-10
# the direct sum is cut off at a finite radius; the neglected tail is below 1e-6
assert abs(direct - e_bcc) < 2e-5

# Finite crystals: volume, surface, edge and corner parts separated by a cubic
sizes = np.array([16, 32, 64, 128])
finite = np.array([finite_crystal(int(M)) for M in sizes])
bulk = lambda values: np.linalg.solve(np.vander(sizes.astype(float), 4), values)[0]
jellium_bulk, bare_bulk, embedded_bulk = [bulk(finite[:, i]) for i in range(3)]
shift_sc = 2 * math.pi / 3 * 0.25  # mean r^2 of a unit cube is 1/4
assert abs(jellium_bulk - energy["sc"]) < 1e-5
# the bare crystal has an M log M edge term that the cubic does not contain
assert abs(bare_bulk - (energy["sc"] + shift_sc)) < 1e-3
assert abs(embedded_bulk - energy["sc"]) < 1e-3
assert np.all(finite[:, 2] < finite[:, 0])
assert np.all(np.diff(finite[:, 3]) > 0)
assert finite[-1, 3] > -bare_bulk

print("BCC EWALD SUM at density 1 bohr^-3")
print(f"rs = {rs_unit:.6f} bohr; cubic lattice constant = {2**(1/3):.6f} bohr")
print(f"splitting parameter eta = {math.sqrt(math.pi):.6f} bohr^-1")
for d, number, value in shells(r, real, 3):
    print(f"real shell: R = {d:.6f} bohr, {number} sites, sum = {value:.7f} hartree")
for d, number, value in shells(g, recip, 3):
    print(f"reciprocal shell: G = {d:.6f} bohr^-1, {number} vectors, "
          f"sum = {value:.7f} hartree")
print(f"all real-space terms = {real.sum():.7f} hartree")
print(f"all reciprocal terms = {recip.sum():.7f} hartree")
print(f"self term = {self_term:.6f} hartree; background term = {background:.6f} hartree")
print(f"twice the energy per electron = {2*e_bcc:.7f} hartree")
print(f"energy per electron e = {e_bcc:.7f} hartree")
print(f"direct neutral-cell sum for e = {direct:.7f} hartree")
print("MAIN RESULTS")
print(f"e*rs for bcc = {madelung:.7f} hartree bohr")
print(f"e at rs = 1 bohr: {madelung:.6f} hartree = {madelung*HARTREE_EV:.4f} eV")
print(f"conversion factor (4 pi/3)^(1/3) = {1/rs_unit:.6f} (dimensionless)")
print(f"lower limit on C_LO from bcc = {limit:.6f} (dimensionless)")
print(f"check at rs = {rs_test:.0f} bohr: e = {e_test:.8f} hartree")
print("OTHER LATTICES")
for name in ("fcc", "sc"):
    print(f"{name}: e*rs = {energy[name]*rs_unit:.7f} hartree bohr, "
          f"limit on C_LO = {-energy[name]:.6f}")
print("BARE FLOATING BCC CRYSTAL at density 1 bohr^-3")
print(f"mean r^2 in the Wigner-Seitz cell = {second_moment:.6f} bohr^2")
print(f"spurious shift per electron = {shift_bcc:.6f} hartree")
print(f"limit on C_LO without fluid layer = {limit-shift_bcc:.6f} (dimensionless)")
print("FINITE SIMPLE CUBIC CRYSTALS at density 1 bohr^-3")
print("energies in hartree divided by M^3; last column dimensionless")
print("M, E_J, W bare, W with fluid layer, limit on C_LO with layer")
for M, row in zip(sizes, finite):
    print(f"{M:4d} {row[0]/M**3:.6f} {row[1]/M**3:.6f} "
          f"{row[2]/M**3:.6f} {row[3]:.6f}")
print(f"Ewald e for sc = {energy['sc']:.6f} hartree")
print(f"extrapolated E_J per electron = {jellium_bulk:.6f} hartree")
print(f"extrapolated W with layer per electron = {embedded_bulk:.4f} hartree")
print(f"extrapolated W bare per electron = {bare_bulk:.4f} hartree")
print(f"predicted shift for sc = {shift_sc:.6f} hartree")
print(f"predicted W bare per electron = {energy['sc']+shift_sc:.4f} hartree")
print("checks complete")
```

Running it gives:

```
BCC EWALD SUM at density 1 bohr^-3
rs = 0.620350 bohr; cubic lattice constant = 1.259921 bohr
splitting parameter eta = 1.772454 bohr^-1
real shell: R = 1.091124 bohr, 8 sites, sum = 0.0457308 hartree
real shell: R = 1.259921 bohr, 6 sites, sum = 0.0075610 hartree
real shell: R = 1.781797 bohr, 12 sites, sum = 0.0000536 hartree
reciprocal shell: G = 7.052637 bohr^-1, 12 vectors, sum = 0.0579004 hartree
reciprocal shell: G = 9.973935 bohr^-1, 6 vectors, sum = 0.0002764 hartree
reciprocal shell: G = 12.215526 bohr^-1, 24 vectors, sum = 0.0000141 hartree
all real-space terms = 0.0533475 hartree
all reciprocal terms = 0.0581910 hartree
self term = -2.000000 hartree; background term = -1.000000 hartree
twice the energy per electron = -2.8884615 hartree
energy per electron e = -1.4442308 hartree
direct neutral-cell sum for e = -1.4442307 hartree
MAIN RESULTS
e*rs for bcc = -0.8959293 hartree bohr
e at rs = 1 bohr: -0.895929 hartree = -24.3795 eV
conversion factor (4 pi/3)^(1/3) = 1.611992 (dimensionless)
lower limit on C_LO from bcc = 1.444231 (dimensionless)
check at rs = 20 bohr: e = -0.04479646 hartree
OTHER LATTICES
fcc: e*rs = -0.8958736 hartree bohr, limit on C_LO = 1.444141
sc: e*rs = -0.8800594 hartree bohr, limit on C_LO = 1.418649
BARE FLOATING BCC CRYSTAL at density 1 bohr^-3
mean r^2 in the Wigner-Seitz cell = 0.235630 bohr^2
spurious shift per electron = 0.493502 hartree
limit on C_LO without fluid layer = 0.950729 (dimensionless)
FINITE SIMPLE CUBIC CRYSTALS at density 1 bohr^-3
energies in hartree divided by M^3; last column dimensionless
M, E_J, W bare, W with fluid layer, limit on C_LO with layer
  16 -1.420116 -0.896796 -1.437163 1.191255
  32 -1.419386 -0.895868 -1.425467 1.295628
  64 -1.419018 -0.895442 -1.421456 1.354583
 128 -1.418834 -0.895241 -1.419903 1.385946
Ewald e for sc = -1.418649 hartree
extrapolated E_J per electron = -1.418649 hartree
extrapolated W with layer per electron = -1.4186 hartree
extrapolated W bare per electron = -0.8950 hartree
predicted shift for sc = 0.523599 hartree
predicted W bare per electron = -0.8950 hartree
checks complete
```
